# How quickly can a subsonic domain wall cross a hafnia grain?

**Question.** A ferroelectric hafnia grain is 10 nm across. A domain wall starts at one edge and sweeps to the other, reversing the polarization as it goes. If the wall cannot outrun sound, taken as 4 km/s, what is the shortest possible crossing time? How does that time scale, and how firm is the limit?

**Answer.** Let the wall be plane and move along $x$ with speed $v(x)>0$ over a path $L$. It needs a time $dx/v$ for each element of path. If $v\le c$ everywhere, where $c$ is the sound speed, then $1/v\ge 1/c$ and

$$t=\int_0^L\frac{dx}{v(x)}\ \ge\ \frac{L}{c}=\frac{10\times10^{-9}\ \mathrm{m}}{4000\ \mathrm{m/s}}=2.5\times10^{-12}\ \mathrm{s}=2.5\ \mathrm{ps}.$$

The clock starts when the wall already exists, so the time to nucleate it is not included. The condition $v\le c$ is an assumption, whose physical basis is examined below.

### What sets the scale

Sound speed follows from stiffness and inertia. Divide the crystal into layers a distance $a$ apart. Per unit area, each layer has mass $\rho a$, with $\rho$ the density, and is joined to its neighbours by springs of stiffness $M/a$, with $M$ the elastic modulus for the chosen type of sound. The displacement $u_n$ of layer $n$ obeys

$$\rho a\,\ddot u_n=\frac{M}{a}\,(u_{n+1}+u_{n-1}-2u_n).$$

Inserting $u_n\propto e^{i(kna-\omega t)}$ turns the bracket into $(2\cos ka-2)u_n=-4\sin^2(ka/2)\,u_n$, so

$$\omega=\frac{2}{a}\sqrt{\frac{M}{\rho}}\left|\sin\frac{ka}{2}\right|.$$

For long waves $\sin(ka/2)\approx ka/2$. Then $\omega=ck$ with $c=\sqrt{M/\rho}$, and the estimate scales as

$$t_{\min}=L\sqrt{\rho/M}.$$

Doubling the path doubles the time; quadrupling the modulus at fixed density halves it. As a test, a smooth pulse was propagated along such a chain with $a=0.5$ nm; it travelled 10 nm in 2.5 ps.

With a rough density of 10 g/cm³, a speed of 4 km/s corresponds to $M=\rho c^2=160$ GPa. This lies between rough values of 100 GPa for shear and 300 GPa for longitudinal compression, which give 3.2 and 5.5 km/s, or crossing times of 3.2 and 1.8 ps. The result is therefore "two to three picoseconds", and its second digit belongs to the chosen speed.

### Why sound should matter to a wall

Polarization and strain are coupled, so a wall carries a strain with it. Let $e=\partial u/\partial x$ be the strain and $e_s(x-vt)$ the strain that the wall region would adopt if free of stress. Both are measured from the strain of the domains, taken equal on the two sides. In linear elasticity the stress is $M(e-e_s)$, and Newton's law reads

$$\rho\,u_{tt}=M\,\partial_x(e-e_s).$$

Differentiating with respect to $x$ and dividing by $\rho$ gives

$$e_{tt}=c^2(e-e_s)_{xx}.$$

For steady motion $e$ depends on $x-vt$ alone, so $e_{tt}=v^2e''$. Hence $(c^2-v^2)e''=c^2e_s''$. Integrating twice, with both strains vanishing far from the wall, gives

$$e=\frac{e_s}{1-\beta^2},\qquad \beta=\frac{v}{c}.$$

The strain grows without limit as $v\to c$, because the wall keeps pushing on a wave that no longer runs away from it.

The energy grows too. From the steady solution, $e-e_s=\beta^2e_s/(1-\beta^2)$, and the material velocity is $u_t=-ve$. Adding elastic and kinetic energy per wall area, with $\rho v^2=M\beta^2$,

$$W=\int\left[\frac M2(e-e_s)^2+\frac{\rho}{2}v^2e^2\right]dx
=\frac M2\,\frac{\beta^2(1+\beta^2)}{(1-\beta^2)^2}\int e_s^2\,dx .$$

This is the case for an acoustic limit: in steady motion, a subsonic wall approaching $c$ needs unlimited energy.

### How firm the limit is over 10 nm

A short grain gives the wall little time to reach steady motion. Suppose the wall is at rest until $t=0$, with $e=e_s$ and $u_t=0$, and then moves at constant $v$. The medium is taken as unbounded, so reflections at the grain's edges are left out. Free waves must be added to the steady solution to satisfy these initial conditions:

$$e=\frac{e_s(x-vt)}{1-\beta^2}+A\,e_s(x-ct)+B\,e_s(x+ct).$$

The condition $e=e_s$ at $t=0$ gives $A+B=-\beta^2/(1-\beta^2)$. Since $u_t=0$ everywhere at the start, $e_t=0$ as well, which gives $B-A=\beta/(1-\beta^2)$. Half the difference and half the sum of these equations yield

$$A=-\frac{\beta}{2(1-\beta)},\qquad B=\frac{\beta}{2(1+\beta)}.$$

Now let $\beta=1-\delta$ with $\delta\to0$. The steady factor is $1/[\delta(2-\delta)]=1/(2\delta)+1/4+\dots$, while $A=-1/(2\delta)+1/2$. Also $e_s(x-vt)=e_s(x-ct)+\delta\,ct\,e_s'(x-ct)+\dots$. The terms in $1/\delta$ cancel, leaving

$$e=\tfrac34e_s(x-ct)+\tfrac{ct}{2}\,e_s'(x-ct)+\tfrac14e_s(x+ct)\qquad(\beta=1).$$

At the speed of sound the strain is finite and grows in proportion to the distance covered. It is a resonance that needs room to build up.

To put numbers in, take $e_s=e_0\,\mathrm{sech}^2(x/w)$ with $e_0=1\%$ and $w=0.5$ nm. These are round model parameters. The steepest slope of this profile is $4e_0/(3\sqrt3\,w)=0.77\,e_0/w$. After $ct=10$ nm the growing term alone reaches $(10/2)(0.77/0.5)\times1\%=7.7\%$; the full solution peaks at 8.2%. At half the speed of sound the peak is 1.3%, and at $\beta=0.9$ it is 5.1%. Direct numerical integration of the strain equation agreed with these solutions within 0.5% of the peak strain. A strain of 8% is large enough to put linear elasticity itself in doubt.

The energy at $\beta=1$ shows how the barrier scales. For $L\gg w$ the growing term dominates. It is a wave moving at $c$, so its kinetic and elastic energies are equal and

$$W_1\approx M\frac{L^2}{4}\int e_s'^2dx .$$

Here $e_s'^2=(4e_0^2/w^2)\,\mathrm{sech}^4(x/w)\tanh^2(x/w)$. With $s=\tanh(x/w)$ and $dx=w\,ds/(1-s^2)$, the integral is

$$\int e_s'^2dx=\frac{4e_0^2}{w}\int_{-1}^{1}(1-s^2)s^2ds=\frac{16e_0^2}{15w},
\qquad W_1\approx\frac{4Me_0^2L^2}{15w}.$$

For the example this is 0.85 J/m², as is the energy of the full numerical solution.

The field supplies energy as well. Reversing a remanent polarization $P_r$ that at first points against a field $E$ lowers the energy density from $+P_rE$ to $-P_rE$, so the work per wall area is $2P_rEL$. For $P_r=20$ µC/cm² and $E=3$ MV/cm,

$$2P_rEL=2(0.20\ \mathrm{C/m^2})(3\times10^8\ \mathrm{V/m})(10^{-8}\ \mathrm m)=1.2\ \mathrm{J/m^2}.$$

This exceeds 0.85 J/m², so the energy budget alone does not forbid sonic motion across this grain. The comparison does not show that sonic motion occurs: friction also takes energy, and the constant speed was imposed. The cost grows as $L^2$ but the supply only as $L$. In this model they become equal at

$$L_*=\frac{15\,w\,(2P_rE)}{4Me_0^2}\approx14\ \mathrm{nm}.$$

In the continuum, the field cannot pay for sonic motion imposed from the start over longer paths. Holding the speed constant is more demanding still: it needs a push per area $dW_1/dL=2W_1/L$, which overtakes the field's push $2P_rE$ already at $L_*/2\approx7$ nm. Beyond that point the wall would have to draw on surplus energy stored earlier, for which this model has no reservoir. The length depends strongly on the assumed wall strain, through $1/e_0^2$.

The equations also have solutions above the speed of sound. At $\beta=1.2$ the steady factor is $1/(1-1.44)=-2.3$, which is finite. The largest strain after 10 nm is 3.0%, and it sits in the free wave trailing behind the wall. Unlike the speed of light for a massive particle, the speed of sound is thus not an absolute limit in this model. Whether a wall that starts below $c$ can get past the resonance depends on the drive and the friction, which these constant-speed solutions do not settle. The 2.5 ps is a lower limit for subsonic walls, and a benchmark for others.

The discreteness of the lattice spreads the resonance over a range of speeds below $c$. A Fourier component $k$ of a moving wall drives the lattice at frequency $vk$, and resonates when $v=\omega/k=c\,\sin(ka/2)/(ka/2)$. For the representative value $k=1/w$ this is $0.96c$, and a crossing at that speed takes 2.6 ps. Since a narrow wall contains many values of $k$, it also radiates waves, and so feels drag, at speeds well below $c$. For $w=a$ the steady drag is weak at half the speed of sound: about 0.2% of the field's push if $e_s$ is sampled at the centre of each spring, and about 0.06% if it is averaged over the spring. It rises steeply towards $c$, reaching about half the push at $0.9c$ and the whole push near $0.94c$. Over a long path this field therefore cannot hold so narrow a wall at a steady speed just below $c$. The strains and energies above are continuum values. For a wall as narrow as $w=a$, the lattice moves the barrier to lower speeds without removing it. At $\beta=1$ it roughly halves the peak strain and the energy found after 10 nm, but at $\beta=0.9$ it raises them, to about 6.5% and 0.5 to 0.6 J/m², which is still below the field's 1.2 J/m². At $\beta=1$ the cost grows more slowly than $L^2$: it is about three quarters of the field's supply after 80 nm and overtakes it only beyond about a micrometre. At $\beta=0.95$ to $0.97$, nearer the lattice resonance, it overtakes the supply after 30 to 45 nm. The value $L_*\approx14$ nm therefore does not apply to so narrow a wall, though a similar limit remains.

### Where the wall starts, and how smoothly it moves

If the reversed domain nucleates inside the grain, two walls run outwards. For a nucleus at $x=sL$ the longer path is $\max(s,1-s)L$. A central nucleus halves the time to 1.25 ps. For a uniformly random position the mean is

$$\frac Lc\int_0^1\max(s,1-s)\,ds=\frac{2L}{c}\int_{1/2}^1 s\,ds=\frac{3L}{4c}=1.9\ \mathrm{ps}.$$

The 2.5 ps therefore belongs to one wall crossing the full width.

A wall that slows down periodically loses more time than its average speed over the path suggests. Take $v=c[1-b\sin^2(\pi x/a)]$ with a whole number of periods in $L$. With $\theta=\pi x/a$ and then $\tau=\tan\theta$, the average of $1/v$ over one period is

$$\frac{1}{\pi c}\int_{-\pi/2}^{\pi/2}\frac{d\theta}{1-b\sin^2\theta}
=\frac{1}{\pi c}\int_{-\infty}^{\infty}\frac{d\tau}{1+(1-b)\tau^2}=\frac{1}{c\sqrt{1-b}}.$$

For $b=0.5$ the crossing takes $2.5/\sqrt{0.5}=3.5$ ps. As $b\to1$ the time diverges, because the wall stops at the slowest points. Thermal activation or a stronger field is then needed to carry it over.

### When the wall has to hop

In a crude model a column of the wall, one cell in cross-section, advances cell by cell and independently of its neighbours over a barrier $U$, with forward rate $k_f=\nu e^{-U/k_BT}$. Each forward hop releases an energy $\Delta E=2P_rEa^3$, so detailed balance gives $k_b/k_f=e^{-\Delta E/k_BT}$ for the backward rate. The mean speed is $a(k_f-k_b)$, and for $N=L/a$ cells

$$t\approx\frac{N}{k_f-k_b}.$$

Choose $U=0.2$ eV in the applied field, $\nu=10$ THz and $T=300$ K. The energy released is 0.094 eV per hop, so backward hops are only 2.7% as frequent as forward ones. With $N=20$ one column takes 4.7 ns on average, nearly two thousand times the acoustic value. The last of the 400 columns in a wall 10 nm by 10 nm arrives after about 8.6 ns. Both times depend exponentially on $U$, whereas the acoustic time does not contain $U$ at all. The hopping formula requires $U\gg k_BT$; it cannot be continued to zero barrier to predict a faster wall.

### Can the circuit keep up?

Reversal also requires charge $Q=2P_rA$ on electrodes of area $A$. Let a source of voltage $V$ feed the film through a resistance $R$. The film has voltage $V_f$ and capacitance $C$, and a fraction $s$ of it has switched. Suppose all grains switch together and the wall speed is proportional to $V_f$, reaching $c$ at $V_f=V$. Then

$$\frac{V-V_f}{R}=C\frac{dV_f}{dt}+Q\frac{ds}{dt},\qquad \frac{ds}{dt}=\frac cL\frac{V_f}{V}.$$

Integrate both equations from the start, with $V_f=s=0$, to the time $T_s$ at which $s=1$. The second gives $\int V_f\,dt=VL/c$. Inserting this in the first gives $(VT_s-VL/c)/R=CV_{\rm end}+Q$, where $V_{\rm end}$ is the final film voltage, and so

$$T_s=\frac Lc+\frac{RQ}{V}+RC\,\frac{V_{\rm end}}{V}.$$

For a film 10 nm thick, 3 V gives 3 MV/cm. With $A=1$ µm², $R=50$ ohm and relative permittivity 30, the charge term is 6.7 ps and $RC=1.3$ ps. The film ends at 0.27 of the applied voltage, so $T_s=2.5+6.67+0.36\approx9.5$ ps. At fixed film thickness, voltage and resistance, the charge term is proportional to area. It falls below $L/c$ for areas under about 0.4 µm².

### The estimate beside a real capacitor

The density, moduli, polarization, permittivity and field are rough typical values for hafnia films. The wall strain, wall width, hopping barrier and attempt frequency are model choices. A wall half-width of one cell stretches the continuum description, and real grains have anisotropic stiffness and tilted polar axes. A field of 3 MV/cm is high enough for breakdown and wear to be practical concerns. If it were held throughout and all its work became heat within the grain, the temperature would rise by $2P_rE/c_h$, or roughly 30 K, using the classical heat capacity $c_h=3.6$ MJ/(m³ K). The true heat capacity near room temperature is lower, so the rise would be somewhat larger.

The estimate also assumes a ready-made wall moving freely. In a real device nucleation, pinning and the circuit can all add delay. Suppose that a switching time of 1 ns were measured. Read as a crossing of 10 nm, it means an average speed of 10 m/s, or 0.25% of the speed of sound, and a time 400 times the acoustic estimate. Such a measured time says little about sound in hafnia; it shows how much of the delay must be sought elsewhere. The numerical output below lists the main values used here.

## Table of computed values

```
Grain path: 10 nm
Sound speed: 4 km/s
Acoustic crossing time: 2.5 ps
Acoustic crossing time in SI: 2.5e-12 s
Pulse travel in that time: 10 nm
Density: 10 g/cm3
Modulus implied by sound speed: 160 GPa
Shear modulus: 100 GPa
Shear sound speed: 3.162 km/s
Shear crossing time: 3.162 ps
Longitudinal modulus: 300 GPa
Longitudinal sound speed: 5.477 km/s
Longitudinal crossing time: 1.826 ps
Cell length: 0.5 nm
Wall half-width: 0.5 nm
Phase speed / c at k=1/w: 0.9589 (ratio)
Crossing at that phase speed: 2.607 ps
Periodic slowing b: 0.5 (ratio)
Periodically slowed crossing: 3.536 ps
Static wall strain: 1 %
Peak strain after crossing, beta=0.5: 1.333 %
Total strain energy cost, beta=0.5: 0.005926 J/m2
Peak strain after crossing, beta=0.9: 5.064 %
Total strain energy cost, beta=0.9: 0.3538 J/m2
Peak strain after crossing, beta=1.0: 8.205 %
Total strain energy cost, beta=1.0: 0.8547 J/m2
Peak strain after crossing, beta=1.2: 2.988 %
Total strain energy cost, beta=1.2: 0.1867 J/m2
Field work over grain: 1.2 J/m2
Central nucleus, two walls: 1.25 ps
Random nucleus, mean: 1.875 ps
Speed for 1 ns crossing: 10 m/s
That speed / sound speed: 0.0025 (ratio)
Temperature: 300 K
Hop barrier: 0.2 eV
Attempt frequency: 10 THz
Energy drop per hop: 0.09362 eV
Backward / forward rate: 0.02674 (ratio)
Activated crossing time: 4.7 ns
Remanent polarization: 20 uC/cm2
Field: 3 MV/cm
Applied voltage: 3 V
Capacitor area: 1 um2
Relative permittivity: 30 (ratio)
Series resistance: 50 ohm
Capacitance: 26.56 fF
RC time: 1.328 ps
Switching-charge time RQ/V: 6.667 ps
Final film voltage / applied: 0.2727 (ratio)
Crossing time with circuit: 9.529 ps
Classical heat capacity: 3.555 MJ/(m3 K)
Heating if all work is heat: 33.76 K
```
